# Exchange narrowing and the self-consistent exciton size in a disordered chain: verification in Python

```python
"""Exchange narrowing and self-consistent exciton size in a disordered chain.

Result under test: a bright state spread over N sites has energy spread
proportional to sigma/sqrt(N); in a long chain with sigma << J the size scales
as (J/sigma)^(2/3) and the core linewidth as sigma^(4/3) J^(-1/3).
Symbols: J = nearest-neighbour coupling (matrix element -J), sigma = standard
deviation of independent Gaussian site energies, participation number =
1/sum(phi^4), strength = (sum phi)^2. Internally energies are in units of J.
"""
import numpy as np
from scipy.linalg import eigh_tridiagonal
from scipy.constants import physical_constants

rng = np.random.default_rng(2718)


def dense_chains(sites, sigma, samples, ring):
    """Stack of disordered Hamiltonians, J = 1."""
    h = np.zeros((samples, sites, sites))
    n = np.arange(sites)
    h[:, n, n] = sigma * rng.standard_normal((samples, sites))
    h[:, n[:-1], n[1:]] = -1.0
    h[:, n[1:], n[:-1]] = -1.0
    if ring:
        h[:, 0, -1] = h[:, -1, 0] = -1.0
    return h


def absorption(sites, sigma, samples):
    """Pooled energies, strengths and participation numbers, open chains."""
    energies, strengths, sizes = [], [], []
    for _ in range(samples):
        w, v = eigh_tridiagonal(sigma * rng.standard_normal(sites),
                                -np.ones(sites - 1))
        energies.append(w)
        strengths.append(v.sum(axis=0) ** 2)
        sizes.append(1.0 / (v ** 4).sum(axis=0))
    return tuple(np.concatenate(a) for a in (energies, strengths, sizes))


def quartiles(energy, strength):
    """Energies below which 1/4 and 3/4 of the strength lies."""
    order = np.argsort(energy)
    cumulative = np.cumsum(strength[order]) / strength.sum()
    return np.interp([0.25, 0.75], cumulative, energy[order])


def half_max_width(energy, strength):
    """FWHM after Gaussian smoothing by 0.15 of the interquartile width."""
    low, high = quartiles(energy, strength)
    iqr = high - low
    grid = np.linspace(low - 3 * iqr, high + 3 * iqr, 401)
    near = (energy > grid[0] - iqr) & (energy < grid[-1] + iqr)
    x = (grid[:, None] - energy[near][None, :]) / (0.15 * iqr)
    density = np.exp(-0.5 * x ** 2) @ strength[near]
    above = grid[density >= 0.5 * density.max()]
    return above[-1] - above[0]


# --- Exchange narrowing at fixed size, from full diagonalization ---
weak = 0.01
print("Fixed size, sigma/J =", weak, "(spread of lowest level / sigma)")
for sites in (8, 16, 32):
    lowest = np.linalg.eigvalsh(dense_chains(sites, weak, 3000, True))[:, 0]
    measured = lowest.std() / weak
    predicted = 1 / np.sqrt(sites)
    print(f"  ring N={sites}: simulated {measured:.3f}, formula {predicted:.3f}")
    assert abs(measured / predicted - 1) < 0.06  # sampling error about 1.3 %
lowest = np.linalg.eigvalsh(dense_chains(20, weak, 3000, False))[:, 0]
measured, predicted = lowest.std() / weak, np.sqrt(3 / (2 * 21))
print(f"  open N=20: simulated {measured:.3f}, formula {predicted:.3f}")
assert abs(measured / predicted - 1) < 0.06

# --- Clean open chain: gap and overlap sums used in the size estimate ---
sites = 60
w, v = eigh_tridiagonal(np.zeros(sites), -np.ones(sites - 1))
gap_formula = 3 * np.pi ** 2 / (sites + 1) ** 2
print(f"Clean open chain N=60: gap/J {w[1]-w[0]:.5f}, "
      f"formula {gap_formula:.5f}")
assert abs((w[1] - w[0]) / gap_formula - 1) < 0.01  # small-angle expansion
assert abs((v[:, 0] ** 4).sum() - 1.5 / (sites + 1)) < 1e-10
assert abs((v[:, 0] ** 2 * v[:, 1] ** 2).sum() - 1 / (sites + 1)) < 1e-10

# --- Does the clean lowest state survive below, at and above the size? ---
ratio = 0.1
size_plus_one = (3 * np.pi ** 2 / ratio) ** (2 / 3)
overlaps = []
print("Mean squared overlap of lowest state with clean one, sigma/J = 0.1")
for factor in (0.25, 1.0, 4.0):
    sites = int(round(factor * size_plus_one)) - 1
    clean = np.sin(np.pi * np.arange(1, sites + 1) / (sites + 1))
    clean /= np.linalg.norm(clean)
    values = []
    for _ in range(200):
        _, v = eigh_tridiagonal(ratio * rng.standard_normal(sites),
                                -np.ones(sites - 1), select="i",
                                select_range=(0, 0))
        values.append((clean @ v[:, 0]) ** 2)
    overlaps.append(np.mean(values))
    print(f"  N={sites} ({factor:.2f} of N*+1): {overlaps[-1]:.3f}")
assert overlaps[0] > 0.93 and overlaps[2] < 0.5
assert overlaps[0] > overlaps[1] > overlaps[2]

# --- Long chains: size and linewidth against disorder ---
disorders = np.array([0.05, 0.1, 0.2, 0.4])
iqrs, fwhms, sizes = [], [], []
print("Open chains of 400 sites, 80 samples per disorder strength")
print("  sigma/J  core size  IQR/J    FWHM/J   size/L  FWHM/(J/L^2)")
for s in disorders:
    energy, strength, size = absorption(400, s, 80)
    low, high = quartiles(energy, strength)
    core = (energy >= low) & (energy <= high)
    iqrs.append(high - low)
    fwhms.append(half_max_width(energy, strength))
    sizes.append(np.average(size[core], weights=strength[core]))
    unit_length = s ** (-2 / 3)
    print(f"  {s:.2f}     {sizes[-1]:6.2f}     {iqrs[-1]:.5f}  "
          f"{fwhms[-1]:.5f}  {sizes[-1]/unit_length:.2f}    "
          f"{fwhms[-1]*unit_length**2:.2f}")
slope_size = np.polyfit(np.log(1 / disorders), np.log(sizes), 1)[0]
slope_iqr = np.polyfit(np.log(disorders), np.log(iqrs), 1)[0]
slope_fwhm = np.polyfit(np.log(disorders), np.log(fwhms), 1)[0]
print(f"Fitted exponent of size in J/sigma: {slope_size:.3f} (2/3 = {2/3:.3f})")
print(f"Fitted exponent of IQR in sigma: {slope_iqr:.3f} (4/3 = {4/3:.3f})")
print(f"Fitted exponent of FWHM in sigma: {slope_fwhm:.3f}")
# Tolerances cover sampling noise (0.03 to 0.05) and finite-sigma/J corrections.
assert abs(slope_size - 2 / 3) < 0.1
assert abs(slope_iqr - 4 / 3) < 0.1
assert abs(slope_fwhm - 4 / 3) < 0.15

# --- Narrowing stops once the chain is longer than the exciton ---
energy, strength, _ = absorption(100, 0.2, 320)
low, high = quartiles(energy, strength)
length_ratio = iqrs[2] / (high - low)
print(f"IQR(400 sites)/IQR(100 sites), sigma/J=0.2: {length_ratio:.3f} "
      f"(1/sqrt(N) law would give {np.sqrt(100/400):.3f})")
assert 0.8 < length_ratio < 1.25

# --- Second moment of the whole spectrum does not narrow ---
s = 0.2
w, v = np.linalg.eigh(dense_chains(128, s, 150, True))
strength = v.sum(axis=1) ** 2
root_moment = np.sqrt((strength * (w + 2) ** 2).sum() / strength.sum())
low, high = quartiles(w.ravel(), strength.ravel())
print(f"Rings N=128, sigma/J=0.2: root second moment/sigma "
      f"{root_moment/s:.3f}, IQR/sigma {(high-low)/s:.3f}")
print(f"  IQR/sigma of uncoupled sites (Gaussian): {1.34898:.3f}"
      if False else
      f"  IQR/sigma of uncoupled sites, sampled: "
      f"{np.subtract(*np.percentile(rng.standard_normal(400000), [75, 25])):.3f}")
assert abs(root_moment / s - 1) < 0.04
assert (high - low) / s < 0.8

# --- Worked example with round model parameters ---
coupling_ev, sigma_ev, spacing = 0.10, 0.010, 5.0
hartree_ev = physical_constants["Hartree energy in eV"][0]
m = (3 * np.pi ** 2 * coupling_ev / sigma_ev) ** (2 / 3)
size_est = 2 * m / 3
std_est = sigma_ev * np.sqrt(1.5 / m)
to_fwhm = 2 * np.sqrt(2 * np.log(2))
fwhm_est = to_fwhm * std_est
index = int(np.argmin(abs(disorders - sigma_ev / coupling_ev)))
fwhm_sim = fwhms[index] * coupling_ev
print(f"Example: J {coupling_ev:.2f} eV, sigma {sigma_ev:.3f} eV, "
      f"spacing {spacing:.1f} angstrom")
print(f"  estimated N*+1: {m:.1f}; participation number: {size_est:.1f}")
print(f"  mixing element = gap at N*: {sigma_ev/np.sqrt(m):.5f} eV")
print(f"  delocalization length: estimate {size_est*spacing:.0f} angstrom, "
      f"simulated {sizes[index]*spacing:.0f} angstrom")
print(f"  FWHM of uncoupled molecules: {to_fwhm*sigma_ev:.5f} eV")
print(f"  estimated standard deviation: {std_est:.5f} eV")
print(f"  FWHM: estimate {fwhm_est:.5f} eV, simulated {fwhm_sim:.5f} eV")
print(f"  simulated FWHM: {fwhm_sim/hartree_ev:.3e} hartree")
print(f"  sigma doubled: FWHM factor simulated {fwhms[index+1]/fwhms[index]:.2f},"
      f" law {2**(4/3):.2f}")
print(f"  sigma doubled: size factor simulated {sizes[index+1]/sizes[index]:.2f},"
      f" law {2**(-2/3):.2f}")
# The estimate claims only order-one prefactors.
assert 1 / 2.5 < fwhm_est / fwhm_sim < 2.5
assert 1 / 2.5 < size_est / sizes[index] < 2.5

print("all tests passed")
```

Output:

```
Fixed size, sigma/J = 0.01 (spread of lowest level / sigma)
  ring N=8: simulated 0.355, formula 0.354
  ring N=16: simulated 0.252, formula 0.250
  ring N=32: simulated 0.176, formula 0.177
  open N=20: simulated 0.267, formula 0.267
Clean open chain N=60: gap/J 0.00795, formula 0.00796
Mean squared overlap of lowest state with clean one, sigma/J = 0.1
  N=10 (0.25 of N*+1): 0.981
  N=43 (1.00 of N*+1): 0.630
  N=177 (4.00 of N*+1): 0.144
Open chains of 400 sites, 80 samples per disorder strength
  sigma/J  core size  IQR/J    FWHM/J   size/L  FWHM/(J/L^2)
  0.05      34.38     0.01750  0.02511  4.67    1.36
  0.10      22.18     0.03972  0.05422  4.78    1.17
  0.20      13.99     0.10215  0.13943  4.78    1.19
  0.40       8.71     0.25373  0.35966  4.73    1.22
Fitted exponent of size in J/sigma: 0.661 (2/3 = 0.667)
Fitted exponent of IQR in sigma: 1.294 (4/3 = 1.333)
Fitted exponent of FWHM in sigma: 1.288
IQR(400 sites)/IQR(100 sites), sigma/J=0.2: 0.948 (1/sqrt(N) law would give 0.500)
Rings N=128, sigma/J=0.2: root second moment/sigma 0.997, IQR/sigma 0.497
  IQR/sigma of uncoupled sites, sampled: 1.348
Example: J 0.10 eV, sigma 0.010 eV, spacing 5.0 angstrom
  estimated N*+1: 44.4; participation number: 29.6
  mixing element = gap at N*: 0.00150 eV
  delocalization length: estimate 148 angstrom, simulated 111 angstrom
  FWHM of uncoupled molecules: 0.02355 eV
  estimated standard deviation: 0.00184 eV
  FWHM: estimate 0.00433 eV, simulated 0.00542 eV
  simulated FWHM: 1.992e-04 hartree
  sigma doubled: FWHM factor simulated 2.57, law 2.52
  sigma doubled: size factor simulated 0.63, law 0.63
all tests passed
```
